# Appendix: Contact resistivity by thermionic-field emission

**Conventions.** The semiconductor is p-type and fills $x>0$; the metal fills $x<0$. Hole energies are counted positive downward in the electron band diagram, from the valence-band edge of the neutral bulk. The symbols are:

- $q>0$, the elementary charge;
- $\phi_B$, the hole barrier at the interface, measured from the metal Fermi level;
- $\phi_p$, the height of the bulk Fermi level above the bulk valence-band edge, divided by $q$;
- $V_b=\phi_B-\phi_p$, the band bending at zero bias, and $U=qV_b>0$;
- $N$, the uniform net density of ionised acceptors in the depletion layer;
- $\varepsilon_s$, the static permittivity, and $m$, the mass of a single isotropic parabolic hole band.

The part of a hole's energy that belongs to motion along $x$ is $E$. The contact resistivity is $\rho_c=(dJ/dV)^{-1}$ at $V=0$. For an n-type contact the same derivation holds with electron energies counted upward from the conduction-band edge and $\phi_n$ in place of $\phi_p$.

## Problem 1: Transmission through the depletion layer

Use the depletion approximation without image force, and the WKB transmission $P=e^{-S}$ with unit prefactor below the barrier top. Find $P(E)$ for $0<E<U$.

**Solution.** Poisson's equation with constant charge density gives the barrier

$$U(x)=U\left(1-\frac{x}{w}\right)^2,\qquad w=\sqrt{\frac{2\varepsilon_s U}{q^2N}} .$$

Set $y=E/U$ and $u=1-x/w$. The hole tunnels between $u=1$ and the turning point $u=\sqrt y$, so

$$S=\frac{2}{\hbar}\int\sqrt{2m\,[U(x)-E]}\,dx=\frac{2w\sqrt{2mU}}{\hbar}\int_{\sqrt y}^{1}\sqrt{u^2-y}\,du .$$

The integral over $u$ equals $g(y)/2$, where

$$g(y)=\sqrt{1-y}-y\,\operatorname{arcosh}\frac{1}{\sqrt y}.$$

Inserting $w$ collects the material parameters into one energy:

$$P(E)=\exp\left[-\frac{U}{E_{00}}\,g\!\left(\frac EU\right)\right],\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\,\varepsilon_s}} .$$

## Problem 2: Conductance at zero bias

Assume that transverse momentum is conserved, that the metal offers a state for each transmitted hole, and that each side is in equilibrium at its own Fermi level. Express $1/\rho_c$ as an integral over $E$.

**Solution.** The flux of holes carries the density of states $2/h^3$ in phase space. With $v_x\,dp_x=dE$ and $dp_y\,dp_z=2\pi m\,dE_\perp$, the current from the semiconductor is

$$J_s=\frac{4\pi qm}{h^3}\int_0^\infty dE\,P(E)\int_0^\infty\frac{dE_\perp}{1+e^{(E+E_\perp+q\phi_p)/kT}} .$$

The inner integral is $kT\ln\left[1+e^{-(E+q\phi_p)/kT}\right]$. The opposing current has the same form, with the metal Fermi level displaced by the forward bias $V$. The net current is therefore

$$J=\frac{A^*T}{k}\int_0^\infty P\,\ln\frac{1+e^{-(E+q\phi_p)/kT}}{1+e^{-(E+q\phi_p+qV)/kT}}\,dE,\qquad A^*=\frac{4\pi qmk^2}{h^3}.$$

The bias also changes $P$, but at $V=0$ that change multiplies a vanishing logarithm. Differentiating the logarithm alone gives

$$\frac1{\rho_c}=\frac{qA^*}{k^2}\int_0^\infty P(E)\,f(E)\,dE,\qquad f(E)=\frac{1}{1+e^{(E+q\phi_p)/kT}} .$$

## Problem 3: Energy of the dominant holes

Let $e^{-q\phi_p/kT}\ll1$. Find the energy $E_m$ at which $Pf$ peaks, and its value there.

**Solution.** Under this condition $f$ may be replaced by $e^{-(E+q\phi_p)/kT}$; the relative error is at most $e^{-q\phi_p/kT}$ for $E\ge0$. With $a=E_{00}/kT$,

$$Pf=e^{-q\phi_p/kT}\exp\left[-\frac{U}{E_{00}}\,h(y)\right],\qquad h(y)=g(y)+ay .$$

The derivatives of $g$ are

$$g'(y)=-\operatorname{arcosh}\frac1{\sqrt y},\qquad g''(y)=\frac{1}{2y\sqrt{1-y}} .$$

Since $g''>0$, $h$ has a single minimum in $0<y<1$. It lies where $\operatorname{arcosh}(1/\sqrt y)=a$, hence

$$E_m=\frac{qV_b}{\cosh^2(E_{00}/kT)} .$$

At this point $\sqrt{1-y}=\tanh a$, and the two terms proportional to $ay$ cancel, leaving $h=\tanh a$. The peak value is

$$(Pf)_m=\exp\left[-\frac{qV_b}{E_0}-\frac{q\phi_p}{kT}\right],\qquad E_0=E_{00}\coth\frac{E_{00}}{kT}.$$

## Problem 4: The contact resistivity

Evaluate the conductance integral to leading order for $U/E_{00}\to\infty$ at fixed $a$.

**Solution.** At the minimum, $h''=\cosh^2a/(2\tanh a)$. Near $E_m$ the integrand is thus a Gaussian of standard deviation

$$\sigma=\sqrt{\frac{UE_{00}}{h''}}=\frac{\sqrt{2\,U E_{00}\tanh a}}{\cosh a} .$$

At the ends of the tunnelling range $h(0)=1$ and $h(1)=a$, both larger than $\tanh a$. The end contributions are therefore exponentially smaller than the peak in this limit. The same holds for holes above the barrier, where $P=1$ and the integrand falls from its value at $y=1$. Laplace's method then permits the full Gaussian area:

$$\int_0^\infty Pf\,dE\simeq\sqrt{2\pi}\,\sigma\,(Pf)_m=\frac{2\sqrt{\pi UE_{00}\tanh a}}{\cosh a}\,(Pf)_m .$$

Inserting this in the result of Problem 2 gives

$$\boxed{\rho_c=\frac{k^2\cosh(E_{00}/kT)\,\sqrt{\coth(E_{00}/kT)}}{2\,qA^*\sqrt{\pi E_{00}\,qV_b}}\;\exp\left[\frac{qV_b}{E_0}+\frac{q\phi_p}{kT}\right]}$$

At finite $U/E_{00}$, the Gaussian lies within the tunnelling range out to one standard deviation on each side if $E_m$ and $U-E_m$ both exceed $\sigma$.

## Problem 5: Ni/Au on Mg-doped p-GaN

A Ni/Au stack contacts a c-plane GaN layer with a Mg density of 10²⁰ cm⁻³ at 300 K. Model the contact with the following assumed parameters: a density of compensating donors 8 × 10¹⁹ cm⁻³, a barrier $\phi_B$ = 0.5 V, a bulk Fermi level given by $\phi_p$ = 0.2 V, and a hole mass of 1 electron mass. All dopants in the depletion layer are taken as ionised. The static dielectric constant of GaN parallel to the c axis is 10.4 (300 K, compiled value, Ioffe Institute). Find $\rho_c$ and check the saddle point.

**Solution.** The net density is $N=N_{\rm Mg}-N_D$ = 2.00 × 10¹⁹ cm⁻³, and the band bending is $V_b$ = 0.300 V. The formulas above give:

| Quantity | Value |
|---|---|
| $w$ | 4.15 nm |
| $E_{00}$ | 25.7 meV |
| $E_{00}/kT$ | 0.996 |
| $E_0$ | 33.9 meV |
| $E_m$ | 127 meV |
| $\sigma$ | 70.4 meV |
| $A^*$ | 120 A cm⁻² K⁻² |

The peak lies more than one $\sigma$ from the band edge and more than one $\sigma$ from the barrier top. The Boltzmann condition also holds, since $e^{-q\phi_p/kT}$ = 4.37 × 10⁻⁴. The boxed formula yields

$$\rho_c=\ $$ 0.00561 Ω cm².

Numerical integration of the conductance formula of Problem 2, with the full Fermi function and with $P=1$ above the barrier, gives 0.00590 Ω cm². The two results agree within a tenth.

The metal stack enters this result through $\phi_B$ alone. Raising $\phi_B$ by 0.1 V at fixed $\phi_p$ multiplies $\rho_c$ by 16.6, so the resistivity belongs to the model with its assumed barrier.

Compensation moves the peak relative to the band edge. With $N_D=0$ and the other parameters unchanged, $E_{00}$ rises to 57.6 meV. The peak then moves to 13.6 meV, while $\sigma$ is 39.2 meV. The band edge lies within one $\sigma$ of the peak in that case.